# Why Mutual Synchronization Narrows the Emission of Coupled Oscillators: test program

```python
"""Result under test: N symmetrically coupled phase oscillators,
  d theta_i/dt = omega_i + sum_j k_ij sin(theta_j - theta_i) + noise_i,
with independent white noises of phase diffusion D (variance 2 D t), have a
mean phase that diffuses with D/N. The emission Z = mean(exp(i theta)) takes
the decay rate D/N only when the oscillators are locked.
K: all-to-all coupling (k_ij = K/N). lag: phase lag inside the sine.
Dimensionless tests use D = 1; the device example uses MHz and ns.
"""
from itertools import product
import numpy as np
from scipy.linalg import eigh, null_space
from scipy.optimize import fsolve
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import eigs

rng = np.random.default_rng(12345)


def emission_decay(coupling, cutoff, lag=0.0, freq=None, diffusion=None):
    """Slowest decay rate of functions that gain exp(i a) when all phases
    shift by a, from the backward Fokker-Planck operator in Fourier modes."""
    coupling = np.asarray(coupling, dtype=float)
    count = len(coupling)
    freq = np.zeros(count) if freq is None else np.asarray(freq)
    diffusion = np.eye(count) if diffusion is None else diffusion
    modes = [m + (1 - sum(m),) for m in
             product(range(-cutoff, cutoff + 1), repeat=count - 1)]
    index = {mode: place for place, mode in enumerate(modes)}
    rows, cols, values = [], [], []
    for mode, col in index.items():
        wave = np.array(mode)
        rows.append(col)
        cols.append(col)
        values.append(-wave @ diffusion @ wave + 1j * (wave @ freq))
        for i in range(count):
            for j in range(count):
                if i == j or mode[i] == 0 or coupling[i, j] == 0:
                    continue
                for sign in (1, -1):
                    target = list(mode)
                    target[j] += sign
                    target[i] -= sign
                    row = index.get(tuple(target))
                    if row is not None:
                        rows.append(row)
                        cols.append(col)
                        values.append(0.5 * sign * mode[i] * coupling[i, j]
                                      * np.exp(1j * sign * lag))
    size = len(modes)
    operator = -coo_matrix((values, (rows, cols)), shape=(size, size)).tocsc()
    if count == 2:
        return np.linalg.eigvals(operator.toarray()).real.min()
    start = rng.standard_normal(size) + 0j
    return eigs(operator, k=1, sigma=0, v0=start,
                return_eigenvectors=False)[0].real


def all_to_all(count, strength):
    return strength / count * (np.ones((count, count)) - np.eye(count))


def pair_formula(strength, points=400):
    """D/2 plus the lowest antiperiodic eigenvalue for the phase difference,
    by finite differences of the symmetrized diffusion operator."""
    step = 2 * np.pi / points
    angle = step * np.arange(points)
    diff = 2.0
    potential = ((strength * np.sin(angle)) ** 2 / (4 * diff)
                 - strength * np.cos(angle) / 2)
    matrix = np.diag(potential + 2 * diff / step**2)
    hop = -diff / step**2
    matrix += hop * (np.eye(points, k=1) + np.eye(points, k=-1))
    matrix[0, -1] = matrix[-1, 0] = -hop
    return 0.5 + eigh(matrix, eigvals_only=True, subset_by_index=[0, 0])[0]


# Two oscillators: full crossover from unlocked to locked emission.
print("Dimensionless tests, rates in units of D")
for strength in (0.0, 1.0, 2.0, 4.0, 8.0):
    rate = emission_decay(all_to_all(2, strength), 40)
    assert abs(rate - pair_formula(strength)) < 1e-3
    print(f"N=2, K/D={strength:.0f}: emission decay = {rate:.5f}")
    if strength == 0:
        assert abs(rate - 1) < 1e-9
slip_exact = emission_decay(all_to_all(2, 12.0), 40) - 0.5
slip_formula = 2 * 12 / np.pi * np.exp(-12.0)
# The escape formula has relative corrections of order D/K.
assert abs(slip_exact / slip_formula - 1) < 0.10
print(f"N=2, K/D=12: slip part exact = {slip_exact:.3e}")
print(f"N=2, K/D=12: slip part formula = {slip_formula:.3e}")

# Three and four oscillators, and the height of the slip barrier.
# The small Fourier basis leaves an error of a few 1e-5 in the N=4 rate.
rate3 = emission_decay(all_to_all(3, 12.0), 18)
rate3_weaker = emission_decay(all_to_all(3, 8.0), 18)
rate4 = emission_decay(all_to_all(4, 8.0), 8)
assert abs(3 * rate3 - 1) < 1e-3
assert abs(4 * rate4 - 1) < 1e-2
slope = np.log((rate3 - 1 / 3) / 12 / ((rate3_weaker - 1 / 3) / 8)) / 4
# Prefactor corrections of order D/K bend the logarithm slightly.
assert abs(slope / (-4 / 3) - 1) < 0.10
print(f"N=3, K/D=12: emission decay = {rate3:.6f}")
print(f"N=4, K/D=8: emission decay = {rate4:.6f}")
print(f"N=3 slip exponent per K/D = {slope:.3f}, barrier {-4/3:.3f}")

# Detuning leaves the locked width unchanged; one-sided coupling does not.
detuned = emission_decay(all_to_all(2, 40.0), 40, freq=[5.0, -5.0])
assert abs(detuned - 0.5) < 1e-6
uneven = emission_decay([[0, 30.0], [10.0, 0]], 40)
assert abs(uneven - (30**2 + 10**2) / 40**2) < 1e-6
master = emission_decay([[0, 40.0], [0, 0]], 40)
assert abs(master - 1) < 1e-6
print(f"N=2, K/D=40, detuning 10 D: decay = {detuned:.6f}")
print(f"N=2, couplings 30 D and 10 D: decay = {uneven:.6f}")
print(f"N=2, follower of a noisy master: decay = {master:.6f}")
network = np.array([[0, 60.0, 30.0], [20.0, 0, 40.0], [10.0, 20.0, 0]])
laplacian = np.diag(network.sum(axis=1)) - network
weights = null_space(laplacian.T)[:, 0]
weights /= weights.sum()
network_rate = emission_decay(network, 28)
# The null-vector rule is linear; nonlinear terms are of order D/coupling.
assert abs(network_rate / np.sum(weights**2) - 1) < 0.05
print(f"N=3 uneven network: decay = {network_rate:.4f}, "
      f"sum of squared weights = {np.sum(weights**2):.4f}")

# Common noise and coupling lag.
common = 0.1
shared = (1 - common) * np.eye(2) + common * np.ones((2, 2))
shared_rate = emission_decay(all_to_all(2, 40.0), 40, diffusion=shared)
assert abs(shared_rate - (common + (1 - common) / 2)) < 1e-6
print(f"N=2, common noise fraction 0.1: decay = {shared_rate:.6f}")


def lag_excess(count, noise_over_coupling, lag):
    """Relative increase of collective diffusion at weak noise."""
    return ((count - 1) / count * noise_over_coupling / np.cos(lag)
            * np.tan(lag) ** 2)


for count, cutoff, lag in ((2, 60, 0.8), (3, 28, 0.5)):
    shift = -60 * np.sin(lag) * (count - 1) / count * np.ones(count)
    lagged = emission_decay(all_to_all(count, 60.0), cutoff, lag, shift)
    found = count * lagged - 1
    expected = lag_excess(count, 1 / 60, lag)
    # The next order is several times D/(K cos(lag)), here below 15 percent.
    assert abs(found / expected - 1) < 0.15
    print(f"N={count}, K/D=60, lag {lag} rad: relative excess = "
          f"{found:.5f}, formula {expected:.5f}")

# Device inputs, in MHz and ns, assumed round values.
number = 8
free_width = 10.0
coupling_mhz = 100.0
D = np.pi * free_width            # in 10^6 per second
K = 2 * np.pi * coupling_mhz      # in 10^6 per second
ratio = K / D

# Langevin simulation at the device value of K/D, time in units of 1/D.
replicas, dt, burn, span = 4000, 0.002, 0.5, 3.0
theta = np.zeros((number, replicas))
burn_steps, span_steps = round(burn / dt), round(span / dt)
for step in range(burn_steps + span_steps):
    if step == burn_steps:
        first = theta.copy()
    cosine, sine = np.cos(theta), np.sin(theta)
    theta += (ratio * dt * (sine.mean(0) * cosine - cosine.mean(0) * sine)
              + np.sqrt(2 * dt) * rng.standard_normal(theta.shape))
z_first, z_last = np.exp(1j * first).mean(0), np.exp(1j * theta).mean(0)
turn = z_last * z_first.conj()
locked_rate = -np.log(abs(turn.mean()) / np.mean(abs(z_first)**2)) / span
locked_diffusion = np.var(np.angle(turn)) / (2 * span)
# Sampling error is two to three percent for 4000 replicas.
assert abs(locked_rate * number - 1) < 0.10
assert abs(locked_diffusion * number - 1) < 0.10
order_sim = np.mean([np.cos(x - x.mean(0)).mean() for x in (first, theta)])
order_formula = np.exp(-(1 - 1 / number) / (2 * ratio))
# Linearization and time step each give a few percent in 1 - order.
assert abs((1 - order_sim) / (1 - order_formula) - 1) < 0.12

# Without coupling the mean phase is quiet but the emission is not.
start = rng.uniform(0, 2 * np.pi, (number, 40000))
moves = np.sqrt(2.0) * rng.standard_normal(start.shape)
z_start = np.exp(1j * start).mean(0)
z_end = np.exp(1j * (start + moves)).mean(0)
free_rate = -np.log((z_start.conj() * z_end).mean().real
                    / np.mean(abs(z_start)**2))
free_mean_diffusion = np.var(moves.mean(0)) / 2
assert abs(free_rate - 1) < 0.06
assert abs(free_mean_diffusion * number - 1) < 0.05
print("Simulation, N=8, rates in units of D")
print(f"locked K/D={ratio:.0f}: emission decay = {locked_rate:.4f}")
print(f"locked: diffusion of emission phase = {locked_diffusion:.4f}")
print(f"locked: mean alignment = {order_sim:.4f}, "
      f"formula {order_formula:.4f}")
print(f"unlocked: emission decay = {free_rate:.4f}")
print(f"unlocked: diffusion of mean phase = {free_mean_diffusion:.4f}")

# Linear amplitude-phase model with random symmetric difference coupling.
links = rng.uniform(0.2, 1.0, (number, number))
links = np.triu(links, 1) + np.triu(links, 1).T
lap = np.diag(links.sum(1)) - links
nu, relaxation = 2.0, 3.0
identity = np.eye(number)
drift = np.block([[-relaxation * identity, -0.3 * lap],
                  [nu * relaxation * identity, -lap]])
left = null_space(drift.T)[:, 0]
left /= left[number:].sum()
amplitude_diffusion = np.sum(left**2)
single_drift = np.array([[-relaxation, 0.0], [nu * relaxation, 0.0]])
single_left = null_space(single_drift.T)[:, 0]
single_left /= single_left[1]
single_diffusion = np.sum(single_left**2)
assert np.sort(np.linalg.eigvals(drift).real)[-2] < 0
assert abs(single_diffusion - (1 + nu**2)) < 1e-9
assert abs(amplitude_diffusion / single_diffusion - 1 / number) < 1e-9
print(f"amplitude model, nu=2: single diffusion = {single_diffusion:.4f}, "
      f"N=8 diffusion = {amplitude_diffusion:.4f}")

# Device results.
print("Device example: eight coupled nano-oscillators")
print(f"free full linewidth = {free_width:.1f} MHz")
print(f"coupling K/(2 pi) = {coupling_mhz:.1f} MHz")
print(f"single phase diffusion D = {D:.2f} x 10^6 1/s")
print(f"collective phase diffusion D/N = {D/number:.3f} x 10^6 1/s")
print(f"locked full linewidth = {free_width/number:.3f} MHz")
print(f"coherence time single = {1e3/D:.1f} ns, "
      f"locked = {1e3*number/D:.1f} ns")
print(f"linearized line power / fully aligned power = {order_formula**2:.4f}")

# Neglected effects: frequency spread, range of coupling, slips and others.
spread = 20.0
offsets = np.linspace(-spread, spread, number) / coupling_mhz


def balance(phases):
    field = np.exp(1j * phases).mean()
    return offsets + (field * np.exp(-1j * phases)).imag - phases.mean()


phases = fsolve(balance, offsets)
assert np.max(abs(balance(phases))) < 1e-9
assert np.ptp(phases) < np.pi / 2
spread_power = abs(np.exp(1j * phases).mean())**2
print(f"spread +-{spread:.0f} MHz: noiseless aligned power fraction = "
      f"{spread_power:.4f}")
print(f"spread: largest phase difference = {np.ptp(phases):.3f} rad")
link_mhz = 50.0
chain = np.eye(number, k=1) + np.eye(number, k=-1)
chain_lap = np.diag(chain.sum(1)) - chain
link = 2 * np.pi * link_mhz
variances = D / link * np.diag(np.linalg.pinv(chain_lap))
assert abs(variances.mean()
           - D / link * (number**2 - 1) / (6 * number)) < 1e-10
chain_power = np.exp(-variances / 2).mean()**2
print(f"chain, link/(2 pi) = {link_mhz:.0f} MHz: mean phase variance = "
      f"{variances.mean():.4f} rad^2")
print(f"chain: linearized line power / fully aligned power = {chain_power:.4f}")
barrier = 2 * ratio * (number - 1) / number
chain_barrier = 2 * link / D
print(f"slip barrier / D: all-to-all = {barrier:.1f}, "
      f"chain = {chain_barrier:.1f}")
print(f"rough slip rate: all-to-all = {K*1e6*np.exp(-barrier):.1e} 1/s, "
      f"chain = {link*1e6*np.exp(-chain_barrier):.1e} 1/s")
common_device = 0.01
common_width = free_width * (common_device + (1 - common_device) / number)
print(f"with common noise fraction {common_device:.2f}: full linewidth = "
      f"{common_width:.3f} MHz")
print(f"coupling lag 0.5 rad, weak-noise formula: relative width increase = "
      f"{lag_excess(number, 1/ratio, 0.5):.4f}")
memory_ns = 1.0
print(f"amplitude memory {memory_ns:.0f} ns: memory x D/N = "
      f"{memory_ns*1e-3*D/number:.4f}, memory x K = {memory_ns*1e-3*K:.3f}")
print("checks complete")
```

Running it gives:

```
Dimensionless tests, rates in units of D
N=2, K/D=0: emission decay = 1.00000
N=2, K/D=1: emission decay = 0.79378
N=2, K/D=2: emission decay = 0.66186
N=2, K/D=4: emission decay = 0.54099
N=2, K/D=8: emission decay = 0.50159
N=2, K/D=12: slip part exact = 4.483e-05
N=2, K/D=12: slip part formula = 4.694e-05
N=3, K/D=12: emission decay = 0.333337
N=4, K/D=8: emission decay = 0.250166
N=3 slip exponent per K/D = -1.316, barrier -1.333
N=2, K/D=40, detuning 10 D: decay = 0.500000
N=2, couplings 30 D and 10 D: decay = 0.625000
N=2, follower of a noisy master: decay = 1.000000
N=3 uneven network: decay = 0.4226, sum of squared weights = 0.4224
N=2, common noise fraction 0.1: decay = 0.550000
N=2, K/D=60, lag 0.8 rad: relative excess = 0.01368, formula 0.01268
N=3, K/D=60, lag 0.5 rad: relative excess = 0.00404, formula 0.00378
Simulation, N=8, rates in units of D
locked K/D=20: emission decay = 0.1250
locked: diffusion of emission phase = 0.1258
locked: mean alignment = 0.9765, formula 0.9784
unlocked: emission decay = 1.0123
unlocked: diffusion of mean phase = 0.1236
amplitude model, nu=2: single diffusion = 5.0000, N=8 diffusion = 0.6250
Device example: eight coupled nano-oscillators
free full linewidth = 10.0 MHz
coupling K/(2 pi) = 100.0 MHz
single phase diffusion D = 31.42 x 10^6 1/s
collective phase diffusion D/N = 3.927 x 10^6 1/s
locked full linewidth = 1.250 MHz
coherence time single = 31.8 ns, locked = 254.6 ns
linearized line power / fully aligned power = 0.9572
spread +-20 MHz: noiseless aligned power fraction = 0.9825
spread: largest phase difference = 0.406 rad
chain, link/(2 pi) = 50 MHz: mean phase variance = 0.1312 rad^2
chain: linearized line power / fully aligned power = 0.8777
slip barrier / D: all-to-all = 35.0, chain = 20.0
rough slip rate: all-to-all = 4.0e-07 1/s, chain = 6.5e-01 1/s
with common noise fraction 0.01: full linewidth = 1.338 MHz
coupling lag 0.5 rad, weak-noise formula: relative width increase = 0.0149
amplitude memory 1 ns: memory x D/N = 0.0039, memory x K = 0.628
checks complete
```
